# Where a Circular Sputtering Racetrack Deposits a Locally Flat Film: verification in Python

```python
"""Film thickness from a thin circular sputtering racetrack.

Result under test: with cosine emission, straight flight and full sticking,
the relative central curvature of the film is
    K = 4 (2 R^2 - h^2) / (h^2 + R^2)^2,
which vanishes at h = sqrt(2) R.
R: racetrack radius; h: distance to the parallel substrate;
r: radius on the substrate; F: arrivals per area per emitted atom.
Lengths inside the functions are in units of R, so R = 1 there.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

ANGLES = 2 * np.pi * np.arange(400) / 400
ROOT2 = np.sqrt(2.0)


def ring_flux(r, h, power=1.0, free_path=np.inf, radius=1.0):
    """Average over source points, from vectors and surface normals."""
    source = np.stack([radius * np.cos(ANGLES), radius * np.sin(ANGLES),
                       np.zeros_like(ANGLES)], axis=1)
    flight = np.array([r, 0.0, h]) - source
    distance = np.linalg.norm(flight, axis=1)
    direction = flight / distance[:, None]
    cos_emit = direction @ np.array([0.0, 0.0, 1.0])
    cos_arrive = -direction @ np.array([0.0, 0.0, -1.0])
    emission = (power + 1) / (2 * np.pi) * cos_emit**power
    survival = np.exp(-distance / free_path)
    return np.mean(emission * cos_arrive * survival / distance**2)


def closed_flux(r, h):
    a = h**2 + 1 + r**2
    b = 2 * r
    return h**2 * a / (np.pi * (a**2 - b**2)**1.5)


def curvature_formula(h):
    return 4 * (2 - h**2) / (h**2 + 1)**2


def numerical_curvature(flux, h, step=0.01):
    """Relative second derivative at r = 0 of an even profile."""
    centre = flux(0.0, h)
    fine = 2 * (flux(step, h) / centre - 1) / step**2
    coarse = 2 * (flux(2 * step, h) / centre - 1) / (2 * step)**2
    return (4 * fine - coarse) / 3


def flat_distance(flux):
    return brentq(lambda h: numerical_curvature(flux, h), 0.8, 2.5,
                  xtol=1e-11)


def unevenness(h, edge):
    """Half spread (max - min)/(max + min) over a disk of radius edge."""
    profile = closed_flux(np.linspace(0, edge, 2001), h)
    return np.ptp(profile) / (profile.max() + profile.min())


def best_distance(edge):
    return minimize_scalar(lambda h: unevenness(h, edge),
                           bounds=(1.2, 1.45), method="bounded",
                           options={"xatol": 1e-10, "maxiter": 500}).x


# Closed form and curvature against the sum over source points.
for h in (0.5, 1.0, ROOT2, 2.5):
    for r in (0.0, 0.4, 1.0, 2.3):
        assert np.isclose(ring_flux(r, h), closed_flux(r, h), rtol=1e-10)
    assert abs(numerical_curvature(ring_flux, h)
               - curvature_formula(h)) < 1e-5

# Every emitted atom must land somewhere on the infinite plane.
landed = quad(lambda r: 2 * np.pi * r * ring_flux(r, ROOT2), 0, np.inf)[0]
assert abs(landed - 1) < 1e-6

# Location of zero curvature, found without the curvature formula.
numerical_root = flat_distance(ring_flux)
assert abs(numerical_root - ROOT2) < 1e-6

# First surviving term of the profile at the flat-centre distance.
def quartic_estimate(r):
    return (ring_flux(r, ROOT2) / ring_flux(0, ROOT2) - 1) / r**4

# Extrapolation removes the next term, proportional to r^2.
quartic = (4 * quartic_estimate(0.05) - quartic_estimate(0.10)) / 3
assert abs(quartic + 5 / 27) < 1e-4

# Off-centre maximum at short distance, steady fall at long distance.
for h in (0.7, 1.0, 1.3):
    s = h**2 + 1
    predicted = np.sqrt((-(2*s - 1)
                         + np.sqrt((2*s - 1)**2 + 4*s*(2 - h**2))) / 2)
    found = minimize_scalar(lambda r: -ring_flux(r, h), bounds=(0.02, 1.6),
                            method="bounded", options={"xatol": 1e-9}).x
    assert abs(found - predicted) < 1e-5
    if h == 1.0:
        peak_radius = found
for h in (ROOT2, 1.7, 2.5):
    profile = [ring_flux(r, h) for r in np.linspace(0.05, 4, 80)]
    assert np.all(np.diff(profile) < 0)

# Greatest central rate over all distances.
fastest = minimize_scalar(lambda h: -ring_flux(0, h), bounds=(0.3, 3),
                          method="bounded", options={"xatol": 1e-9}).x
rate_fraction = ring_flux(0, ROOT2) / ring_flux(0, fastest)
assert abs(fastest - 1) < 1e-5
assert abs(rate_fraction - 8 / 9) < 1e-9

# Flat-centre distance for other emission powers.
for power in (0.5, 1.5, 2.0):
    root = flat_distance(lambda r, h: ring_flux(r, h, power=power))
    assert abs(root - np.sqrt((power + 3) / 2)) < 1e-6

# Small disk: the local minimum of the spread near the flat-centre distance
# has equal edge and centre, and about four times less spread than there.
small = 0.1
small_best = best_distance(small)
small_gain = unevenness(ROOT2, small) / unevenness(small_best, small)
edge_gap = abs(closed_flux(small, small_best) / closed_flux(0, small_best) - 1)
assert edge_gap < 0.01 * unevenness(small_best, small)
assert abs(small_gain - 4) < 0.2
assert abs((2 - small_best**2) / small**2 - 5 / 6) < 0.05

# Worked example: chromium in argon, rough inputs. The yield is for ions
# near 500 eV, and the whole discharge current is counted as ion current.
R_mm, disk_mm = 20.0, 10.0
current_A, atoms_per_ion = 0.2, 1.2
density_g_cm3, mass_u = 7.2, 52.0
pressure_mTorr, gas_K, cross_nm2 = 1.0, 300.0, 0.2
width_mm, groove_mm, time_s = 8.0, 2.0, 60.0

edge = disk_mm / R_mm
atoms_per_s = atoms_per_ion * current_A / const.e
atom_volume_m3 = mass_u * const.atomic_mass / (density_g_cm3 * 1e3)


def rate_nm_s(r, h):
    flux_per_m2 = ring_flux(r, h) / (R_mm * 1e-3)**2
    return atoms_per_s * atom_volume_m3 * flux_per_m2 * 1e9


gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
free_path_mm = 1e3 / (gas_density * cross_nm2 * 1e-18)
flight_mm = R_mm * np.sqrt(ROOT2**2 + 1)
scattered = 1 - np.exp(-flight_mm / free_path_mm)
nodes, weights = np.polynomial.legendre.leggauss(10)
radii = 1 + nodes * width_mm / (2 * R_mm)
area_weights = weights * radii / np.sum(weights * radii)


def wide_flux(r, h):
    return sum(w * ring_flux(r, h, radius=q)
               for w, q in zip(area_weights, radii))


models = {
    "thin ring, cosine": ring_flux,
    "emission power 0.5": lambda r, h: ring_flux(r, h, power=0.5),
    "emission power 1.5": lambda r, h: ring_flux(r, h, power=1.5),
    "wide racetrack": wide_flux,
    "uncollided atoms only": lambda r, h: ring_flux(
        r, h, free_path=free_path_mm / R_mm),
}
best = best_distance(edge)
centre_nm = rate_nm_s(0, ROOT2) * time_s
edge_nm = rate_nm_s(edge, ROOT2) * time_s

print(f"Racetrack radius: {R_mm:.1f} mm")
print(f"Disk radius: {disk_mm:.1f} mm")
print(f"Discharge current: {current_A:.2f} A")
print(f"Sputter yield (rough): {atoms_per_ion:.1f} atoms/ion")
print(f"Cr density (rough): {density_g_cm3:.1f} g/cm3")
print(f"Cr atomic mass: {mass_u:.1f} u")
print(f"Zero-curvature ratio h/R, numerical: {numerical_root:.6f}")
print(f"Flat-centre distance: {numerical_root * R_mm:.2f} mm")
print(f"Fraction of emitted atoms landing on plane: {landed:.6f}")
print(f"Quartic coefficient, numerical: {quartic:.5f}")
print(f"Emitted atoms: {atoms_per_s:.3e} 1/s")
print(f"Volume per Cr atom: {atom_volume_m3 * 1e27:.5f} nm3")
print(f"Deposition time: {time_s:.0f} s")
print(f"Centre thickness: {centre_nm:.1f} nm")
print(f"Edge thickness: {edge_nm:.1f} nm")
print(f"Central rate / greatest central rate: {rate_fraction:.4f}")
print(f"Off-centre peak radius at h=R: {peak_radius * R_mm:.2f} mm")
for name, h in (("R", 1.0), ("sqrt(2)R", ROOT2), ("2R", 2.0)):
    curvature_cm2 = numerical_curvature(ring_flux, h) / (R_mm / 10)**2
    ratio = ring_flux(edge, h) / ring_flux(0, h)
    print(f"h={name}: distance {h * R_mm:.2f} mm, "
          f"central rate {rate_nm_s(0, h):.3f} nm/s")
    print(f"h={name}: relative curvature {curvature_cm2 + 0.0:.4f} 1/cm2, "
          f"edge/centre {ratio:.4f}")
print(f"Local least-spread distance for disk: {best * R_mm:.2f} mm")
print(f"Half spread at sqrt(2)R: {100 * unevenness(ROOT2, edge):.3f} %")
print(f"Half spread at local minimum: {100 * unevenness(best, edge):.3f} %")
print(f"Spread reduction, disk radius 0.1R: {small_gain:.3f} times")
print(f"Gas pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {gas_K:.0f} K")
print(f"Collision cross-section (rough): {cross_nm2:.1f} nm2")
print(f"Mean free path: {free_path_mm:.0f} mm")
print(f"Flight length to centre: {flight_mm:.2f} mm")
print(f"Atoms scattered before centre: {100 * scattered:.1f} %")
print(f"Racetrack width tested: {width_mm:.1f} mm")
for name, flux in models.items():
    ratio = flux(edge, ROOT2) / flux(0, ROOT2)
    print(f"{name}: flat distance {flat_distance(flux) * R_mm:.2f} mm, "
          f"edge/centre at sqrt(2)R {ratio:.4f}")
deeper = ROOT2 + groove_mm / R_mm
groove_ratio = ring_flux(edge, deeper) / ring_flux(0, deeper)
print(f"Groove depth tested: {groove_mm:.1f} mm")
print(f"Edge/centre with groove depth added to h: {groove_ratio:.4f}")
print("verified")
```

Output:

```
Racetrack radius: 20.0 mm
Disk radius: 10.0 mm
Discharge current: 0.20 A
Sputter yield (rough): 1.2 atoms/ion
Cr density (rough): 7.2 g/cm3
Cr atomic mass: 52.0 u
Zero-curvature ratio h/R, numerical: 1.414214
Flat-centre distance: 28.28 mm
Fraction of emitted atoms landing on plane: 1.000000
Quartic coefficient, numerical: -0.18519
Emitted atoms: 1.498e+18 1/s
Volume per Cr atom: 0.01199 nm3
Deposition time: 60 s
Centre thickness: 190.6 nm
Edge thickness: 188.5 nm
Central rate / greatest central rate: 0.8889
Off-centre peak radius at h=R: 14.99 mm
h=R: distance 20.00 mm, central rate 3.574 nm/s
h=R: relative curvature 0.2500 1/cm2, edge/centre 1.0991
h=sqrt(2)R: distance 28.28 mm, central rate 3.177 nm/s
h=sqrt(2)R: relative curvature -0.0000 1/cm2, edge/centre 0.9892
h=2R: distance 40.00 mm, central rate 2.287 nm/s
h=2R: relative curvature -0.0800 1/cm2, edge/centre 0.9587
Local least-spread distance for disk: 26.78 mm
Half spread at sqrt(2)R: 0.545 %
Half spread at local minimum: 0.161 %
Spread reduction, disk radius 0.1R: 3.974 times
Gas pressure: 1.0 mTorr
Gas temperature: 300 K
Collision cross-section (rough): 0.2 nm2
Mean free path: 155 mm
Flight length to centre: 34.64 mm
Atoms scattered before centre: 20.0 %
Racetrack width tested: 8.0 mm
thin ring, cosine: flat distance 28.28 mm, edge/centre at sqrt(2)R 0.9892
emission power 0.5: flat distance 26.46 mm, edge/centre at sqrt(2)R 0.9799
emission power 1.5: flat distance 30.00 mm, edge/centre at sqrt(2)R 1.0014
wide racetrack: flat distance 27.84 mm, edge/centre at sqrt(2)R 0.9865
uncollided atoms only: flat distance 28.89 mm, edge/centre at sqrt(2)R 0.9929
Groove depth tested: 2.0 mm
Edge/centre with groove depth added to h: 0.9784
verified
```
